# Left-right, angular and in-out parts of the two-electron pair energy

## Premises and conventions

I work in atomic units (energies in hartree $E_h$, lengths in bohr $a_0$), with fixed point nuclei and no relativistic terms. Two nuclei of charge $Z/2$ each sit at $z=\mp R/2$; $Z=2$ is H$_2$. The electronic Hamiltonian, without the constant nuclear repulsion, is

$$H=h(1)+h(2)+\frac1{r_{12}},\qquad h=-\tfrac12\nabla^2-\frac{Z/2}{r_a}-\frac{Z/2}{r_b}.$$

The state is a spin singlet, so its spatial function $\Psi(\mathbf r_1,\mathbf r_2)$ is symmetric. I take it real, normalised and totally symmetric ($\Sigma_g^+$).

I choose a finite space $V$ of real orbitals that is closed under the symmetry operations of the molecule. It holds two $\sigma_g$ functions, one $\sigma_u$ function and one $\pi_u$ pair. $\Psi$ is the lowest eigenvector of $H$ in the space of symmetric products from $V$. Therefore

$$\langle\Phi|H-E|\Psi\rangle=0\quad\text{for every symmetric product function }\Phi\text{ from }V. \tag{1}$$

## Natural expansion

In an orthonormal basis of $V$ the coefficients of $\Psi$ form a real symmetric matrix. I diagonalise it by an orthogonal transformation of the orbitals and get

$$\Psi=\sum_k c_k\,\varphi_k(1)\varphi_k(2),\qquad \langle\varphi_k|\varphi_l\rangle=\delta_{kl},\qquad \sum_k c_k^2=1. \tag{2}$$

Since $\Psi$ is unchanged when a symmetry operation acts on both electrons, the coefficient matrix commutes with that operation. The $\varphi_k$ can then be chosen with definite symmetry, and the two partners of the $\pi_u$ pair share one coefficient $c_\pi$. The orbitals are $1\sigma_g$, $2\sigma_g$, $\sigma_u$, $\pi_x$ and $\pi_y$. I label the first two 1 and 2, assume that $1\sigma_g$ has the coefficient of largest magnitude, and fix the overall sign by $c_1>0$.

## Projection on the leading configuration

I put $\Phi=\varphi_1\varphi_1$ into (1) and use (2):

$$E\,c_1=\sum_k c_k\,\langle\varphi_1\varphi_1|H|\varphi_k\varphi_k\rangle .$$

For $k=1$ the matrix element is $2h_{11}+J_{11}$, where $J_{11}$ is the self-repulsion of the density $\varphi_1^2$. For $k\neq1$ the one-electron part is $2h_{1k}\langle\varphi_1|\varphi_k\rangle=0$. The repulsion leaves the exchange integral

$$K_{1k}=\iint\frac{\varphi_1(1)\varphi_k(1)\,\varphi_1(2)\varphi_k(2)}{r_{12}}\,d^3r_1d^3r_2 .$$

Division by $c_1$ gives

$$E=2h_{11}+J_{11}+\sum_{k\ne1}\frac{c_k}{c_1}K_{1k}. \tag{3}$$

Sorted by symmetry, with both $\pi_u$ partners counted, this reads

$$E=2h_{11}+J_{11}+\underbrace{\frac{c_u}{c_1}K_{1u}}_{\text{left-right}}+\underbrace{2\,\frac{c_\pi}{c_1}K_{1\pi}}_{\text{angular}}+\underbrace{\frac{c_2}{c_1}K_{12}}_{\text{in-out}}. \tag{4}$$

A larger $V$ adds further terms of the form in (3), one for each added natural orbital.

Two bounds follow from the variational principle. Let $E_{\rm SCF}$ be the lowest energy of a product $\varphi\varphi$ with $\varphi$ a normalised $\sigma_g$ orbital in $V$. The function $\varphi_1\varphi_1$ is one such product, and all of them lie in the space where $E$ is the lowest eigenvalue. Hence $E\le E_{\rm SCF}\le 2h_{11}+J_{11}$, and

$$\sum_{k\neq1}\frac{c_k}{c_1}K_{1k}\;\le\;E-E_{\rm SCF}\;\le\;0 .$$

So (4) partitions the energy measured from the leading natural configuration. This differs from the correlation energy measured from $E_{\rm SCF}$ by $2h_{11}+J_{11}-E_{\rm SCF}$.

## Sign of the left-right coefficient

Each $K_{1k}$ is the self-repulsion of the real distribution $\rho=\varphi_1\varphi_k$. With the Fourier transform $\hat\rho(\mathbf k)=\int\rho\,e^{-i\mathbf k\cdot\mathbf r}d^3r$ it becomes

$$K_{1k}=\frac1{2\pi^2}\int\frac{|\hat\rho(\mathbf k)|^2}{k^2}\,d^3k>0 .$$

Now I restrict the wave function to the minimal basis. Let $a$ and $b$ be real, normalised $1s$ functions at $z=-R/2$ and $z=+R/2$ with overlap $S=\langle a|b\rangle$, where $0<S<1$:

$$\sigma_g=\frac{a+b}{\sqrt{2(1+S)}},\qquad \sigma_u=\frac{a-b}{\sqrt{2(1-S)}},\qquad \Psi=c_g\sigma_g\sigma_g+c_u\sigma_u\sigma_u .$$

I write $E_g=2h_{gg}+J_{gg}$, $E_u=2h_{uu}+J_{uu}$, $\Delta=E_u-E_g$, $\kappa=K_{gu}$ and $\tau=c_u/c_g$. The two secular equations are

$$E_g+\kappa\tau=E,\qquad \kappa+E_u\tau=E\tau .$$

Elimination of $E$ gives $\kappa\tau^2-\Delta\tau-\kappa=0$. Because $\kappa>0$, the lower energy belongs to the smaller root:

$$\tau=\frac{\Delta-\sqrt{\Delta^2+4\kappa^2}}{2\kappa}<0 . \tag{5}$$

From the quadratic equation $\tau-1/\tau=\Delta/\kappa$, so $\tau+1/\tau=-\sqrt{\Delta^2+4\kappa^2}/\kappa$ for this negative root. With $c_g^2+c_u^2=1$,

$$c_gc_u=\frac{\tau}{1+\tau^2}=-\frac{\kappa}{\sqrt{\Delta^2+4\kappa^2}} . \tag{6}$$

## How each part shows in the positions

For a real one-electron multiplicative operator $q$, expansion (2) gives

$$\langle q_1q_2\rangle=\sum_{kl}c_kc_l\,q_{kl}^2,\qquad \langle q_1\rangle=\sum_kc_k^2\,q_{kk}. \tag{7}$$

**Left-right.** I take $q=z$ in the minimal basis. Parity makes $z_{gg}=z_{uu}=0$. In the mixed element the cross terms $\langle a|z|b\rangle$ cancel, and $\langle a|z|a\rangle=-R/2$, $\langle b|z|b\rangle=+R/2$:

$$z_{gu}=\frac{\langle a|z|a\rangle-\langle b|z|b\rangle}{2\sqrt{1-S^2}}=-\frac{R}{2\sqrt{1-S^2}} .$$

With (7) and (6),

$$\langle z_1z_2\rangle=2c_gc_u\,\frac{R^2}{4(1-S^2)}=-\frac{R^2}{2(1-S^2)}\,\frac{\kappa}{\sqrt{\Delta^2+4\kappa^2}}<0 . \tag{8}$$

When one electron is on the left, the other is thus displaced to the right on average.

The separated limit checks the factor. I hold the shapes of $a$ and $b$ fixed and let $R\to\infty$. Then $S\to0$ and $h_{ab}\to0$, and both $\sigma_g^2$ and $\sigma_u^2$ tend to $(a^2+b^2)/2$, so $\Delta\to0$. Since $\sigma_g\sigma_u=(a^2-b^2)/(2\sqrt{1-S^2})$,

$$\kappa=\frac{(aa|aa)-(aa|bb)}{2(1-S^2)}\to\frac{(aa|aa)}2>0 ,$$

where $(aa|bb)$ is the repulsion of the densities $a^2$ and $b^2$. Hence $c_gc_u\to-1/2$ and $\langle z_1z_2\rangle/R^2\to-1/4$, the value for one electron at each nucleus.

**Angular.** Back in the full space $V$, I take $q=x$ and $q=y$. Symmetry leaves the elements between $\sigma_g$ and $\pi_u$ orbitals, so

$$\langle x_1x_2+y_1y_2\rangle=4c_\pi\left(c_1x_{1\pi}^2+c_2x_{2\pi}^2\right),\qquad x_{k\pi}=\langle\varphi_k|x|\pi_x\rangle .$$

A negative value means that the electrons prefer opposite sides of the bond axis.

**In-out.** Here $q=r$, the distance from the midpoint. It is totally symmetric, so its mean has to be subtracted:

$$\langle r_1r_2\rangle-\langle r_1\rangle^2=\Big[\sum_kc_k^2r_{kk}^2-\Big(\sum_kc_k^2r_{kk}\Big)^2\Big]+2c_1c_2r_{12}^2 . \tag{9}$$

In (9) $r_{12}$ is the matrix element $\langle\varphi_1|r|\varphi_2\rangle$. The bracket is the variance of the numbers $r_{kk}$ under the weights $c_k^2$, hence not negative. A negative covariance, one electron in while the other is out, therefore requires $c_2<0$ and an off-diagonal term that outweighs the bracket.

## The atomic limit

For $R\to0$ the operator $h$ becomes $-\tfrac12\nabla^2-Z/r$. I choose $V$ so that its two $\sigma_g$ orbitals become $s$ orbitals, and $\sigma_u$, $\pi_x$ and $\pi_y$ become $p_z$, $p_x$ and $p_y$ with one common radial function. In a spherically symmetric $S$ state the three share one coefficient $c_p$ and one integral $K_{1p}$. Equation (4) turns into

$$E=2h_{11}+J_{11}+\underbrace{\frac{c_2}{c_1}K_{12}}_{\text{radial}}+\underbrace{3\,\frac{c_p}{c_1}K_{1p}}_{\text{angular}} . \tag{10}$$

The left-right term has become one third of the atomic angular term, and the $\pi_u$ term the other two thirds.

## Illustration: Li$^+$

Li$^+$ has $Z=$ 3. As a model I take the normalised radial functions

$$A=2\zeta^{3/2}e^{-\zeta r},\quad B=\tfrac{2}{\sqrt3}\zeta^{3/2}(3-2\zeta r)e^{-\zeta r},\quad P=\tfrac{2}{\sqrt3}\eta^{5/2}re^{-\eta r},$$

with assumed exponents $\zeta=$ 3 $a_0^{-1}$ and $\eta=$ 4 $a_0^{-1}$. $A$ and $B$ are orthogonal $s$ functions; $P$ belongs to the three $p$ orbitals. The numbers below are results of this model.

**Angular factors.** Let $u$ be the cosine of the angle between $\mathbf r_1$ and $\mathbf r_2$. By the addition theorem $\sum_mp_m(1)p_m(2)=\frac{3}{4\pi}u\,P(r_1)P(r_2)$. Relative to $1/4\pi$, an $s$ product has the angular factor 1 and the normalised $p$ configuration $\frac1{\sqrt3}\sum_mp_mp_m$ has $\sqrt3\,u$, with the measure $\frac12du$ on $[-1,1]$. I expand $1/r_{12}=\sum_k (r_<^k/r_>^{k+1})P_k(u)$ with Legendre polynomials $P_k$. The $s$–$p$ coupling has $k=1$ with weight $\frac12\int\sqrt3\,u^2du=1/\sqrt3$. The $p$–$p$ repulsion has $k=0$ with weight 1 and $k=2$ with weight $\frac12\int3u^2P_2(u)\,du=2/5$.

**Radial integrals.** With $r_<=t\,r_>$,

$$[F|G]_k=\int_0^\infty\!dr\,r^4\!\int_0^1\!dt\,t^{k+2}\left[F(r)G(tr)+G(r)F(tr)\right],$$

$$h_{XY}=\int_0^\infty\left[\tfrac12r^2X'Y'+\tfrac12l(l+1)XY-ZrXY\right]dr .$$

**Matrix.** In the basis $AA$, $(AB+BA)/\sqrt2$, $BB$, $\frac1{\sqrt3}\sum_mp_mp_m$ the elements are

$$\begin{aligned}
H_{11}&=2h_{AA}+[AA|AA]_0, & H_{12}&=\sqrt2\,(h_{AB}+[AA|AB]_0),\\
H_{13}&=[AB|AB]_0, & H_{22}&=h_{AA}+h_{BB}+[AA|BB]_0+[AB|AB]_0,\\
H_{23}&=\sqrt2\,(h_{AB}+[AB|BB]_0), & H_{33}&=2h_{BB}+[BB|BB]_0,\\
H_{14}&=[AP|AP]_1/\sqrt3, & H_{24}&=\sqrt{2/3}\,[AP|BP]_1,\\
H_{34}&=[BP|BP]_1/\sqrt3, & H_{44}&=2h_{PP}+[PP|PP]_0+\tfrac25[PP|PP]_2 .
\end{aligned}$$

The lowest eigenvalue is $E=$ −7.25080 $E_h$. Its eigenvector $(v_1,v_2,v_3,v_4)$, with $v_1>0$, gives $c_p=v_4/\sqrt3$ and the $s$ coefficient matrix

$$\mathbf C=\begin{pmatrix}v_1&v_2/\sqrt2\\ v_2/\sqrt2&v_3\end{pmatrix}.$$

Its eigenvalues are $c_1$ and $c_2$. The natural radial functions are $R_1=A\cos\theta+B\sin\theta$ and $R_2=-A\sin\theta+B\cos\theta$ with $\tan2\theta=2C_{12}/(C_{11}-C_{22})$. I find $c_1=$ 0.99862, $c_2=$ −0.0325 and $c_p=$ −0.0238.

**Partition.** With $K_{12}=[R_1R_2|R_1R_2]_0$ and $K_{1p}=\frac13[R_1P|R_1P]_1$, equation (10) gives:

| Part | Natural orbitals | Energy |
|---|---|---|
| reference $2h_{11}+J_{11}$ | $R_1$ | −7.21607 $E_h$ |
| radial (in-out) | $R_2$ | −0.339 eV |
| angular, limit of left-right | $p_z$ | −0.202 eV |
| angular, limit of $\pi_u$ | $p_x,p_y$ | −0.404 eV |

The parts add up to the eigenvalue $E$. Their sum without the reference is −0.945 eV. Minimisation over $\theta$ of the energy of one doubly occupied $s$ orbital gives $E_{\rm SCF}=$ −7.21607 $E_h$, so that $E-E_{\rm SCF}=$ −0.945 eV. The reference lies 0.0229 meV above $E_{\rm SCF}$, as the bounds require.

**Positions.** With $d_k=\int_0^\infty R_kP\,r^3dr$, each Cartesian element satisfies $x_{kp}^2=d_k^2/3$, and (7) summed over the three directions gives

$$\langle\mathbf r_1\cdot\mathbf r_2\rangle=2c_p\left(c_1d_1^2+c_2d_2^2\right)=−0.0158\ a_0^2 .$$

The radial covariance (9) is −0.00626 $a_0^2$. Both are negative: in this model of Li$^+$ the electrons avoid each other in angle and in distance from the nucleus.